# Effective Concentration of a Tethered Donor at a Metal Site: test program

```python
# Result under test: a donor on a Gaussian tether has, at a vacant metal site,
#   c_eff = (3/(2 pi s))**1.5 * exp(-3 d**2/(2 s)) / N_A,   s = C n l**2
# n: tether bonds; l: bond length; C: characteristic ratio; s: mean-square span;
# d: distance from the bound donor to the vacant site; N_A: Avogadro constant.
# Lengths are in nm, number densities in nm^-3, concentrations in mol/L.
# A sampled torsional chain sizes part of what the Gaussian model leaves out.
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

rng = np.random.default_rng(12345)
MOLAR = 1e24 / constants.N_A          # mol/L per nm^-3
metal_donor = 0.21
bite = np.radians(90.0)
bond = 0.15
bond_angle = np.radians(112.0)
temperature = 350.0
gauche_energy = 2000.0                # J/mol
clash_energy = 8000.0                 # J/mol, adjacent opposite gauche turns
torsion_spread = np.radians(10.0)
outside_conc = 0.1                    # mol/L
binding_constant = 100.0              # L/mol
capture_radius = 0.08
carbon_metal_min = 0.25
chain_contact = 0.30
cos_bend, sin_bend = -np.cos(bond_angle), np.sin(bond_angle)
state_angles = np.radians([0.0, 120.0, -120.0])   # zero is trans


def density(r, span2):
    return (3 / (2*np.pi*span2))**1.5 * np.exp(-1.5*r*r/span2)


def torsion_weights(temp):
    g = np.exp(-gauche_energy/(constants.R*temp))
    w = np.exp(-clash_energy/(constants.R*temp))
    return np.array([1, g, g]), np.array([[1, g, g], [1, g, g*w], [1, g*w, g]])


def turn(cosine, sine):
    c, s = cos_bend, sin_bend
    return np.array([[c, s, 0], [s*cosine, -c*cosine, sine],
                     [s*sine, -c*sine, -cosine]])


def mean_square_span(n, temp):
    """Transfer-matrix average for n >= 3 bonds."""
    start, pair = torsion_weights(temp)
    damp = np.exp(-torsion_spread**2/2)
    generators = []
    for angle in state_angles:
        t = turn(damp*np.cos(angle), damp*np.sin(angle))
        g = np.zeros((5, 5))
        g[0, 0] = g[4, 4] = 1
        g[0, 1:4] = 2*bond*t[0]
        g[0, 4] = bond**2
        g[1:4, 1:4] = t
        g[1, 4] = bond
        generators.append(g)
    first = generators[0][0]
    rows = np.array([start[k]*(first @ generators[k]) for k in range(3)])
    weight = start.copy()
    for _ in range(n-3):
        rows = np.array([(pair[:, k] @ rows) @ generators[k] for k in range(3)])
        weight = pair.T @ weight
        scale = weight.sum()
        rows, weight = rows/scale, weight/scale
    last = np.array([bond**2, bond, 0, 0, 1])
    return (rows @ last).sum()/weight.sum()


def characteristic_ratio(temp):
    return (mean_square_span(400, temp)-mean_square_span(200, temp))/(200*bond**2)


def sample_chains(n, count):
    """Atom positions; metal at origin, bound donor on the z axis."""
    start, pair = torsion_weights(temperature)
    back = [np.ones(3)]
    for _ in range(n-3):
        q = pair @ back[0]
        back.insert(0, q/q.sum())
    u = np.repeat(np.array([[sin_bend], [0.0], [cos_bend]]), count, axis=1)
    p = np.repeat(np.array([[-cos_bend], [0.0], [sin_bend]]), count, axis=1)
    q = np.repeat(np.array([[0.0], [-1.0], [0.0]]), count, axis=1)
    pos = np.zeros((n+1, 3, count))
    pos[0, 2] = metal_donor
    pos[1] = pos[0] + bond*u
    state = None
    for i in range(n-1):
        if i == 0:
            angle = rng.uniform(-np.pi, np.pi, count)
        else:
            draw = rng.random(count)
            if i == 1:
                prob = start*back[0]
                cum = np.cumsum(prob/prob.sum())
                state = (draw > cum[0]).astype(int) + (draw > cum[1])
            else:
                table = pair*back[i-1]
                cum = np.cumsum(table/table.sum(axis=1, keepdims=True), axis=1)
                state = ((draw > cum[state, 0]).astype(int)
                         + (draw > cum[state, 1]))
            angle = state_angles[state] + torsion_spread*rng.standard_normal(count)
        ca, sa = np.cos(angle), np.sin(angle)
        radial = ca*p + sa*q
        q = sa*p - ca*q
        p = sin_bend*u - cos_bend*radial
        u = cos_bend*u + sin_bend*radial
        pos[i+2] = pos[i+1] + bond*u
    return pos


def unblocked(pos):
    n = len(pos)-1
    good = np.sum(pos[n]**2, axis=0) > (metal_donor-capture_radius)**2
    for i in range(1, n):
        good &= np.sum(pos[i]**2, axis=0) > carbon_metal_min**2
    for i in range(n+1):
        for j in range(i+5, n+1):
            if (i, j) != (0, n):
                good &= np.sum((pos[i]-pos[j])**2, axis=0) > chain_contact**2
    return good


def ball_average(center, radius, span2):
    x, w = np.polynomial.legendre.leggauss(32)
    u = radius*(x+1)/2
    r = np.sqrt(center**2 + u[:, None]**2 + 2*center*u[:, None]*x[None, :])
    return 1.5/radius**3*np.sum((w*radius/2*u*u)[:, None]*w*density(r, span2))


# Geometry from explicit coordinates.
donor = np.array([0, 0, metal_donor])
site = metal_donor*np.array([np.sin(bite), 0, np.cos(bite)])
d = 2*metal_donor*np.sin(bite/2)
assert abs(np.linalg.norm(site-donor)-d) < 1e-12

C = characteristic_ratio(temperature)
n_main = 12
s_main = C*n_main*bond**2
p_main = density(d, s_main)
c_main = MOLAR*p_main

# Gaussian links: integrate all interior beads by determinant and inverse.
links = 12
stiff = 3*links/s_main
matrix = stiff*(2*np.eye(links-1)-np.eye(links-1, k=1)-np.eye(links-1, k=-1))
end_stiff = stiff-stiff**2*np.linalg.inv(matrix)[-1, -1]
prefactor = ((2*np.pi)**((links-1)/2)/np.sqrt(np.linalg.det(matrix))
             / (2*np.pi/stiff)**(links/2))
assert np.isclose(prefactor**3*np.exp(-end_stiff*d*d/2), p_main, rtol=1e-9)

# Binding weights for a small attractive well, free and tethered.
well_radius, boltzmann = 0.02, np.exp(12)
well_volume = 4*np.pi*well_radius**3/3
inside = well_volume*ball_average(d, well_radius, s_main)
closed_open = boltzmann*inside/(1-inside)
assert np.isclose(closed_open, boltzmann*well_volume*p_main, rtol=1e-3)
capture_ratio = ball_average(d, capture_radius, s_main)/p_main
capture_formula = 1+capture_radius**2/10*(9*d*d/s_main**2-9/s_main)
assert abs(capture_ratio-capture_formula) < 1e-4

# Slope, optimum and crossover, by numerical operations on the density.
h = 1e-4
slope_numeric = (np.log(density(d, s_main*np.exp(h)))
                 - np.log(density(d, s_main*np.exp(-h))))/(2*h)
slope = -1.5*(1-d*d/s_main)
assert abs(slope-slope_numeric) < 1e-6
best = minimize_scalar(lambda s: -density(d, s), bounds=(0.1*d*d, 10*d*d),
                       method='bounded', options={'xatol': 1e-10})
peak = (3/(2*np.pi*np.e))**1.5/d**3
assert np.isclose(best.x, d*d, rtol=1e-4) and np.isclose(-best.fun, peak, rtol=1e-8)
rho_out = outside_conc/MOLAR
y = 2*np.pi/3*d*d*rho_out**(2/3)
assert y < np.exp(-1)
s_cross = -d*d/lambertw(-y, 0).real
s_root = brentq(lambda s: density(d, s)-rho_out, d*d, 1e4)
assert np.isclose(s_cross, s_root, rtol=1e-8)
n_cross = s_cross/(C*bond**2)

# Exact freely jointed chain, unit link length, by Fourier inversion.
k = np.linspace(0, 80, 80001)


def jointed_density(r, n):
    return np.sum(k*np.sin(k*r)*np.sinc(k/np.pi)**n)*(k[1]-k[0])/(2*np.pi**2*r)


N_test, r_test = 40, 0.3
x_test = r_test**2/N_test
joint_ratio = jointed_density(r_test, N_test)/density(r_test, N_test)
joint_formula = 1-3/(20*N_test)*(5-10*x_test+3*x_test**2)
assert abs(joint_ratio-joint_formula) < 2e-3
lengths = np.arange(20, 61)
best_links = lengths[np.argmax([jointed_density(6.0, int(n)) for n in lengths])]
assert abs(best_links-36) <= 2

# The penalized torsion pair must be the sterically close one.


def four_bond_span(a1, a2):
    frame, end = np.eye(3), np.zeros(3)
    for a in (0.0, a1, a2):
        end += frame[:, 0]
        frame = frame @ turn(np.cos(a), np.sin(a))
    return bond*np.linalg.norm(end+frame[:, 0])


g_plus, g_minus = state_angles[1:]
assert four_bond_span(g_plus, g_minus) < 0.30 < four_bond_span(g_plus, g_plus)

# Sample the more detailed tether on a ring equivalent to the vacant site.
ring_r, ring_z = metal_donor*np.sin(bite), metal_donor*np.cos(bite)
ring_volume = 2*np.pi**2*ring_r*capture_radius**2
angle_window = np.radians([97.0, 127.0])
isotropic_part = (np.cos(angle_window[0])-np.cos(angle_window[1]))/2
batch, batches = 50000, 12
table = []
for n in (3, 4, 6, 12, 20):
    hits = accepted = oriented = 0
    total = total2 = 0.0
    for b in range(batches):
        pos = sample_chains(n, batch)
        r2 = np.sum((pos[n]-pos[0])**2, axis=0)
        total += r2.sum()
        total2 += (r2*r2).sum()
        if b == 0:
            open_fraction = unblocked(pos[:, :, :20000]).mean()
        end = pos[n]
        near = ((np.hypot(end[0], end[1])-ring_r)**2
                + (end[2]-ring_z)**2 < capture_radius**2)
        chosen = pos[:, :, near]
        good = unblocked(chosen)
        tail = chosen[n-1]-chosen[n]
        to_metal = -chosen[n]
        cosine = (np.sum(tail*to_metal, axis=0)
                  / (bond*np.linalg.norm(to_metal, axis=0)))
        aligned = ((cosine < np.cos(angle_window[0]))
                   & (cosine > np.cos(angle_window[1])))
        hits += int(near.sum())
        accepted += int(good.sum())
        oriented += int((good & aligned).sum())
    count = batch*batches
    mean = total/count
    error = np.sqrt((total2/count-mean**2)/count)
    exact_span = mean_square_span(n, temperature)
    assert abs(mean-exact_span) < 5*error+1e-10
    unit = MOLAR/(count*ring_volume)
    table.append((n, n+2, MOLAR*density(d, C*n*bond**2),
                  MOLAR*density(d, exact_span), hits*unit,
                  accepted*unit/open_fraction,
                  oriented*unit/(open_fraction*isotropic_part),
                  100/np.sqrt(max(oriented, 1))))

# A long torsional chain must approach the Gaussian probability near its start.
long_n, long_radius, long_hits = 60, 0.5, 0
for _ in range(4):
    pos = sample_chains(long_n, batch)
    long_hits += int((np.sum((pos[-1]-pos[0])**2, axis=0) < long_radius**2).sum())
long_expected = (4*np.pi*long_radius**3/3
                 * ball_average(0, long_radius, mean_square_span(long_n, temperature)))
long_ratio = long_hits/(4*batch)/long_expected
# Finite stiffness leaves a correction of order Kuhn length / contour length.
assert abs(long_ratio-1) < 0.25

projected_bond = bond*np.sin(bond_angle/2)
kuhn = C*bond**2/projected_bond
assert d < kuhn
closed_weight = binding_constant*c_main
outside_weight = binding_constant*outside_conc
partition = 1+closed_weight+outside_weight

print(f"Metal-donor distance: {metal_donor:.3f} nm; bite: {np.degrees(bite):.0f} deg")
print(f"Bond length: {bond:.3f} nm; bond angle: {np.degrees(bond_angle):.0f} deg")
print(f"Temperature: {temperature:.0f} K")
print(f"Gauche energy: {gauche_energy/1000:.1f} kJ/mol")
print(f"Opposite-gauche extra energy: {clash_energy/1000:.1f} kJ/mol")
print(f"Torsion spread: {np.degrees(torsion_spread):.0f} deg")
print(f"Donor-to-site distance d: {d:.4f} nm")
print(f"Characteristic ratio C: {C:.3f}")
print(f"Kuhn length: {kuhn:.3f} nm")
print(f"1 nm^-3 equals {MOLAR:.4f} mol/L")
print(f"Main tether: {n_main} bonds, {n_main+2}-membered chelate ring")
print(f"Mean-square span s: {s_main:.4f} nm^2; root: {np.sqrt(s_main):.4f} nm")
print(f"Site density: {p_main:.5f} nm^-3")
print(f"Effective concentration: {c_main:.4f} mol/L")
print(f"Local length exponent: {slope:.4f}")
print(f"Formal optimum: {d*d/(C*bond**2):.3f} bonds")
print(f"Formal peak concentration: {MOLAR*peak:.3f} mol/L")
print(f"Fewest bonds able to span d (zigzag estimate): {np.ceil(d/projected_bond):.0f}")
print(f"External donor concentration: {outside_conc:.3f} mol/L")
print(f"Crossover parameter y: {y:.5f}; span s: {s_cross:.4f} nm^2")
print(f"Crossover tether length: {n_cross:.2f} bonds")
print(f"Intrinsic binding constant: {binding_constant:.0f} L/mol")
print(f"Closed/open ratio: {closed_weight:.3f}")
print(f"Chelated/externally bound ratio: {c_main/outside_conc:.3f}")
print(f"Fractions open, chelated, external: {1/partition:.4f}, "
      f"{closed_weight/partition:.4f}, {outside_weight/partition:.4f}")
print(f"Capture-volume correction: {100*(capture_ratio-1):.3f} % "
      f"at radius {capture_radius:.2f} nm")
for temp in (300.0, 400.0):
    ct = characteristic_ratio(temp)
    print(f"At {temp:.0f} K: C = {ct:.3f}, c_eff = "
          f"{MOLAR*density(d, ct*n_main*bond**2):.4f} mol/L")
print(f"Jointed chain, {N_test} links, r = {r_test:.1f} link: exact/Gaussian "
      f"{joint_ratio:.5f}, first-order {joint_formula:.5f}")
print(f"Jointed chain, d = 6 links: best length {best_links} links, Gaussian 36")
print(f"Torsional chain, {long_n} bonds: sampled/Gaussian probability "
      f"{long_ratio:.3f} within {long_radius:.1f} nm")
print(f"Hard contacts: carbon-metal {carbon_metal_min:.2f} nm, "
      f"tether atoms {chain_contact:.2f} nm")
print("Arriving-donor angle window: 97 to 127 deg")
print("Concentrations in mol/L; last column is sampling error in %")
print("bonds ring Gauss Gauss(actual s) sampled +blocking +orientation error")
for row in table:
    print("%3d %4d %9.4f %9.4f %9.4f %9.4f %9.4f %7.1f" % row)
print("verified")
```

Output:

```
Metal-donor distance: 0.210 nm; bite: 90 deg
Bond length: 0.150 nm; bond angle: 112 deg
Temperature: 350 K
Gauche energy: 2.0 kJ/mol
Opposite-gauche extra energy: 8.0 kJ/mol
Torsion spread: 10 deg
Donor-to-site distance d: 0.2970 nm
Characteristic ratio C: 7.059
Kuhn length: 1.277 nm
1 nm^-3 equals 1.6605 mol/L
Main tether: 12 bonds, 14-membered chelate ring
Mean-square span s: 1.9061 nm^2; root: 1.3806 nm
Site density: 0.11697 nm^-3
Effective concentration: 0.1942 mol/L
Local length exponent: -1.4306
Formal optimum: 0.555 bonds
Formal peak concentration: 4.667 mol/L
Fewest bonds able to span d (zigzag estimate): 3
External donor concentration: 0.100 mol/L
Crossover parameter y: 0.02838; span s: 3.0182 nm^2
Crossover tether length: 19.00 bonds
Intrinsic binding constant: 100 L/mol
Closed/open ratio: 19.423
Chelated/externally bound ratio: 1.942
Fractions open, chelated, external: 0.0329, 0.6384, 0.3287
Capture-volume correction: -0.288 % at radius 0.08 nm
At 300 K: C = 7.559, c_eff = 0.1761 mol/L
At 400 K: C = 6.659, c_eff = 0.2111 mol/L
Jointed chain, 40 links, r = 0.3 link: exact/Gaussian 0.98145, first-order 0.98133
Jointed chain, d = 6 links: best length 35 links, Gaussian 36
Torsional chain, 60 bonds: sampled/Gaussian probability 0.758 within 0.5 nm
Hard contacts: carbon-metal 0.25 nm, tether atoms 0.30 nm
Arriving-donor angle window: 97 to 127 deg
Concentrations in mol/L; last column is sampling error in %
bonds ring Gauss Gauss(actual s) sampled +blocking +orientation error
  3    5    1.2617    4.4191    4.0634    4.0634    7.9697     0.7
  4    6    0.8784    3.2252    0.6223    0.4424    0.5529     2.8
  6    8    0.5125    1.6225    0.0276    0.0076    0.0198    15.1
 12   14    0.1942    0.3959    0.0366    0.0108    0.0174    16.2
 20   22    0.0928    0.1438    0.0489    0.0133    0.0204    15.2
verified
```
